# Damped Newton solution of the Poisson equation for a prescribed-ion sheath: a program that tests the result

```python
"""Discrete Poisson equation with prescribed ions and Boltzmann electrons.
Result under test: F_j(u) = (2u_j-u_{j-1}-u_{j+1})/h^2 + exp(u_j) - n_j = 0
with fixed end values has exactly one solution, found by damped Newton steps.
u = potential/Te, n = ion density/n0, x and h in Debye lengths.
The Jacobian is bounded below by m = (4/h^2) sin^2(pi h/(2L)) > 0.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_bvp, solve_ivp
from scipy.interpolate import CubicSpline
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq


def residual(u, n, left, right, h):
    full = np.concatenate(([left], u, [right]))
    return -np.diff(full, 2) / h**2 + np.exp(u) - n


def energy(u, n, left, right, h):
    full = np.concatenate(([left], u, [right]))
    return np.sum(np.diff(full)**2) / (2*h**2) + np.sum(np.exp(u) - n*u)


def eliminate(u, rhs, h):
    """Solve J d = rhs by tridiagonal elimination; also return pivots of h^2 J."""
    pivots = (2 + h**2 * np.exp(u)).tolist()
    d = (h**2 * rhs).tolist()
    for j in range(1, len(d)):
        pivots[j] -= 1 / pivots[j-1]
        d[j] += d[j-1] / pivots[j-1]
    d[-1] /= pivots[-1]
    for j in range(len(d) - 2, -1, -1):
        d[j] = (d[j] + d[j+1]) / pivots[j]
    return np.array(d), np.array(pivots)


def energy_change(u, d, t, slope, h):
    """Energy(u+t d)-energy(u), without subtracting two large energies."""
    stiff = np.sum(np.diff(np.concatenate(([0.0], d, [0.0])))**2) / h**2
    with np.errstate(over="ignore", invalid="ignore"):
        electrons = np.sum(np.exp(u) * (np.expm1(t*d) - t*d))
    return t*slope + 0.5*t**2*stiff + electrons


def newton(u, n, left, right, h, damped=True):
    iterates, history = [u.copy()], []
    for _ in range(500):
        f = residual(u, n, left, right, h)
        d, _piv = eliminate(u, -f, h)
        slope, t = f @ d, 1.0
        size = np.max(np.abs(d))
        if damped and size > 1e-9:
            while not energy_change(u, d, t, slope, h) <= 0.1*t*slope:
                t *= 0.5
                assert t > 1e-12
        u = u + t*d
        iterates.append(u.copy())
        history.append((t, size))
        if size < 1e-9:
            return u, history, iterates
    raise RuntimeError("Newton iteration did not converge")


def wall_slope(u, left, n_wall, h):
    return (u[0] - left)/h + 0.5*h*(n_wall - np.exp(left))


def half_density_edge(x, u_full, n_full):
    """First position where the electron density reaches half the ion density."""
    g = u_full - np.log(n_full) + np.log(2)
    k = int(np.argmax(g > 0))
    return x[k-1] - g[k-1]*(x[k] - x[k-1])/(g[k] - g[k-1])


# Derivatives and elimination on a small random case
rng = np.random.default_rng(4)
hs, ns = 0.5, rng.uniform(0.2, 1.5, 12)
us, eps = rng.uniform(-2, 2, 12), 1e-5
unit = np.eye(12)
grad = np.array([(energy(us+eps*e, ns, -3, 0, hs)
                  - energy(us-eps*e, ns, -3, 0, hs))/(2*eps) for e in unit])
assert np.max(np.abs(grad - residual(us, ns, -3, 0, hs))) < 1e-6
jac = np.array([(residual(us+eps*e, ns, -3, 0, hs)
                 - residual(us-eps*e, ns, -3, 0, hs))/(2*eps) for e in unit]).T
rhs = rng.normal(size=12)
ds, _ = eliminate(us, rhs, hs)
assert np.max(np.abs(ds - np.linalg.solve(jac, rhs))) < 1e-6
assert np.min(np.linalg.inv(jac)) > 0
direct = energy(us+0.3*ds, ns, -3, 0, hs) - energy(us, ns, -3, 0, hs)
short = energy_change(us, ds, 0.3, residual(us, ns, -3, 0, hs) @ ds, hs)
assert abs(direct - short) < 1e-9

# Example: argon plasma, wall potential stepped relative to the plasma
n0, te, bias, t_view = 1e16, 3.0, -100.0, 5e-9
mass = 39.948 * const.atomic_mass
debye = np.sqrt(const.epsilon_0*te/(const.e*n0))
uw, length, h = bias/te, 30.0, 0.05
cells = round(length/h)
x = np.linspace(0, length, cells+1)
n_uniform = np.ones(cells-1)
start = uw*(1 - x[1:-1]/length)
u, history, iterates = newton(start, n_uniform, uw, 0.0, h)
full = np.concatenate(([uw], u, [0.0]))

# Definiteness, its uniform lower bound, and the error certificate
m = 4/h**2*np.sin(np.pi*h/(2*length))**2
off = -np.ones(cells-2)/h**2
lam_a = eigh_tridiagonal(np.full(cells-1, 2/h**2), off, eigvals_only=True,
                         select="i", select_range=(0, 0))[0]
lam_j = eigh_tridiagonal(2/h**2 + np.exp(u), off, eigvals_only=True,
                         select="i", select_range=(0, 0))[0]
assert abs(lam_a/m - 1) < 1e-6 and lam_j > m
index = np.arange(1, cells)
for trial in (start, u, np.full(cells-1, -40.0)):
    _, piv = eliminate(trial, trial, h)
    assert np.all(piv >= (index+1)/index*(1 - 1e-10))
for _ in range(20):
    a, b = rng.uniform(-40, 4, (2, cells-1))
    gap = residual(a, n_uniform, uw, 0, h) - residual(b, n_uniform, uw, 0, h)
    assert (a-b) @ gap >= m*np.sum((a-b)**2)
base = np.full(cells-1, -40.0)
mode = np.sin(np.pi*x[1:-1]/length)
gap = (residual(base+mode, n_uniform, uw, 0, h)
       - residual(base, n_uniform, uw, 0, h))
assert abs((mode @ gap)/(m*np.sum(mode**2)) - 1) < 1e-6
for trial in iterates[:-2]:
    bound = np.linalg.norm(residual(trial, n_uniform, uw, 0, h))/m
    assert np.linalg.norm(trial-u) <= bound + 1e-8
certificate = np.linalg.norm(residual(u, n_uniform, uw, 0, h))/m
assert certificate < 1e-6

# Undamped iteration: overshoot, monotone descent, mesh-free error bound
u_free, hist_free, it_free = newton(start, n_uniform, uw, 0, h, damped=False)
assert np.max(np.abs(u_free-u)) < 1e-8
assert np.min(it_free[1]-u) > -1e-8
errors = [np.max(np.abs(v-u)) for v in it_free]
for k in range(1, len(it_free)-1):
    assert np.max(it_free[k+1]-it_free[k]) < 1e-8
    assert errors[k+1] <= errors[k] + np.expm1(-errors[k]) + 1e-8
    assert errors[k+1] <= 0.5*errors[k]**2 + 1e-8
assert len(history) < len(hist_free)
assert history[-1][0] == 1.0 and history[-2][0] == 1.0

# Mesh convergence against the first integral of the half-line problem
slope_exact = np.sqrt(2*(np.exp(uw) - 1 - uw))
slopes = {}
for step in (0.2, 0.1, 0.05):
    c = round(length/step)
    xs = np.linspace(0, length, c+1)[1:-1]
    sol, _, _ = newton(uw*(1-xs/length), np.ones(c-1), uw, 0, step)
    slopes[step] = wall_slope(sol, uw, 1.0, step)
err = [abs(slopes[s]-slope_exact) for s in (0.2, 0.1, 0.05)]
ratios = (err[0]/err[1], err[1]/err[2])
assert all(3.7 < r < 4.3 for r in ratios)
edge = half_density_edge(x, full, np.ones(cells+1))
edge_quad = quad(lambda v: 1/np.sqrt(2*(np.exp(v)-1-v)), uw, -np.log(2))[0]
assert abs(edge-edge_quad) < 2e-3

# Independent random starts end at the same solution
c = 300
starts = [rng.uniform(-60, 5, c-1) for _ in range(6)]
ends = np.array([newton(s, np.ones(c-1), uw, 0, 0.1)[0] for s in starts])
spread = np.max(np.ptp(ends, axis=0))
assert spread < 1e-8

# Long domain and flat start: a full first step would overflow the exponential
long_l, long_h = 100.0, 0.1
flat = np.full(round(long_l/long_h)-1, uw)
ones = np.ones_like(flat)
d_long, _ = eliminate(flat, -residual(flat, ones, uw, 0, long_h), long_h)
peak_long = np.max(flat+d_long)
overflow = np.log(np.finfo(float).max)
assert peak_long > overflow
u_long, hist_long, _ = newton(flat, ones, uw, 0, long_h)
domain_shift = abs(wall_slope(u_long, uw, 1.0, long_h) - slopes[0.1])
assert domain_shift < 1e-7

# Opposite sign of the exponential: -u'' = exp(u) on a unit interval
hb = 0.01
xb = np.arange(1, 100)*hb
lap = (2*np.eye(99) - np.eye(99, k=1) - np.eye(99, k=-1))/hb**2
reverse = []
for low, high in ((0.0, 4.8), (4.8, 20.0)):
    th = brentq(lambda q: q - np.sqrt(2)*np.cosh(q/4), low, high)
    v = -2*np.log(np.cosh((xb-0.5)*th/2)/np.cosh(th/4))
    for _ in range(12):
        v -= np.linalg.solve(lap-np.diag(np.exp(v)), lap@v-np.exp(v))
    assert np.max(np.abs(lap@v-np.exp(v))) < 1e-7
    reverse.append((np.max(v), np.linalg.eigvalsh(lap-np.diag(np.exp(v)))[0]))
assert reverse[1][0] - reverse[0][0] > 1
assert reverse[0][1] > 0 > reverse[1][1]

# Ion density left by a collisionless floating sheath of cold ions that enter
# at Bohm speed; for this profile n0 is the density at the sheath edge
u_float = -0.5*np.log(mass/(2*np.pi*const.m_e))
pre = solve_ivp(
    lambda s, y: np.sqrt(np.maximum(2*(np.exp(y)+np.sqrt(1-2*y)-2), 0)),
    (0, length), [u_float], t_eval=x, rtol=1e-9, atol=1e-11)
assert pre.success
n_left = 1/np.sqrt(1-2*pre.y[0])
u2, _, _ = newton(start, n_left[1:-1], uw, 0, h)
full2 = np.concatenate(([uw], u2, [0.0]))
density = CubicSpline(x, n_left)
bvp = solve_bvp(lambda s, y: np.vstack((y[1], np.exp(y[0])-density(s))),
                lambda a, b: np.array([a[0]-uw, b[0]]), x,
                np.vstack((full2, np.gradient(full2, h))),
                tol=1e-6, max_nodes=20000)
assert bvp.status == 0
bvp_gap = np.max(np.abs(bvp.sol(x)[0]-full2))
assert bvp_gap < 1e-3
slope2 = wall_slope(u2, uw, n_left[0], h)
assert abs(slope2-bvp.sol(0)[1]) < 1e-3
edge2 = half_density_edge(x, full2, n_left)

# Physical scales and sizes of the neglected motions
field_unit = te/debye
field = slopes[0.05]*field_unit
w_e = np.sqrt(n0*const.e**2/(const.epsilon_0*const.m_e))
w_i = np.sqrt(n0*const.e**2/(const.epsilon_0*mass))
matrix_width = np.sqrt(-2*uw)
ion_shift = 0.5*const.e*field/mass*t_view**2
thinning = 0.5*(w_i*t_view)**2
assert abs(ion_shift/(matrix_width*debye)/thinning - 1) < 0.05
transit = edge*debye/np.sqrt(const.e*te/const.m_e)

print(f"Plasma density n0: {n0*1e-6:.2e} cm^-3")
print(f"Electron temperature: {te:.1f} eV; wall bias: {bias:.0f} V")
print(f"Debye length: {debye*1e3:.4f} mm")
print(f"Scaled wall potential: {uw:.4f}")
print(f"Domain: {length:.0f} Debye lengths = {length*debye*1e3:.3f} mm")
print(f"Mesh spacing: {h:.2f} Debye lengths; unknowns: {cells-1}")
print(f"Uniform lower bound m: {m:.6f}")
print(f"Smallest Jacobian eigenvalue at solution: {lam_j:.6f}")
print(f"Damped Newton iterations: {len(history)}")
print(f"Iterations with t < 1: {sum(t < 1 for t, _ in history)}")
shown = sorted(set(range(min(4, len(history))))
               | set(range(max(0, len(history)-5), len(history))))
for k in shown:
    print(f"  iteration {k+1}: t = {history[k][0]:.5f}, "
          f"max|d| = {history[k][1]:.3e}")
print(f"Certified 2-norm error bound |F|/m: {certificate:.1e}")
print(f"Undamped Newton iterations: {len(hist_free)}")
print(f"Peak u after first undamped step: {np.max(it_free[1]):.2f}")
print(f"Undamped max error after steps 1, 2, 3: "
      f"{errors[1]:.3f}, {errors[2]:.3f}, {errors[3]:.3f}")
print(f"Spread of solutions from 6 random starts: {spread:.1e}")
print(f"Long domain: {long_l:.0f} Debye lengths, h = {long_h:.1f}")
print(f"  peak u after a full first step: {peak_long:.1f}")
print(f"  overflow limit of exponent: {overflow:.1f}")
print(f"  damped iterations: {len(hist_long)}")
print(f"Scaled wall slope, first integral: {slope_exact:.6f}")
for s, e in zip((0.2, 0.1, 0.05), err):
    print(f"  h = {s:.2f}: slope {slopes[s]:.6f}, error {e:.2e}")
print(f"Error ratios on halving h: {ratios[0]:.3f}, {ratios[1]:.3f}")
print(f"Slope shift, domain 30 to 100: {domain_shift:.1e}")
print(f"Wall field magnitude: {field*1e-3:.2f} V/mm")
print(f"Electron-free matrix width: {matrix_width*debye*1e3:.4f} mm")
print(f"Half-density edge, mesh: {edge:.4f} Debye lengths")
print(f"Half-density edge, quadrature: {edge_quad:.4f} Debye lengths")
print(f"Half-density edge: {edge*debye*1e3:.4f} mm")
for name, pair in zip(("lower", "upper"), reverse):
    print(f"Reversed sign, {name}: max u {pair[0]:.4f}, "
          f"min eigenvalue {pair[1]:.3f}")
print(f"Floating potential before step: {u_float*te:.2f} V")
print(f"Leftover ion density at wall: {n_left[0]:.4f} n0")
print(f"Wall field with leftover profile: {slope2*field_unit*1e-3:.2f} V/mm")
print(f"  change from uniform ions: {100*(slope2/slopes[0.05]-1):.1f} %")
print(f"Edge with leftover profile: {edge2*debye*1e3:.4f} mm")
print(f"  change from uniform ions: {100*(edge2/edge-1):.1f} %")
print(f"Max difference from collocation, u: {bvp_gap:.1e}")
print(f"1/electron plasma frequency: {1e9/w_e:.3f} ns")
print(f"1/ion plasma frequency: {1e9/w_i:.2f} ns")
print(f"Electron transit time of sheath: {transit*1e9:.2f} ns")
print(f"Ion shift at wall from rest after {t_view*1e9:.0f} ns: {ion_shift*1e6:.2f} um")
print(f"Ion density thinning by then: {100*thinning:.2f} %")
print("ALL CHECKS PASSED")
```

Output:

```
Plasma density n0: 1.00e+10 cm^-3
Electron temperature: 3.0 eV; wall bias: -100 V
Debye length: 0.1288 mm
Scaled wall potential: -33.3333
Domain: 30 Debye lengths = 3.863 mm
Mesh spacing: 0.05 Debye lengths; unknowns: 599
Uniform lower bound m: 0.010966
Smallest Jacobian eigenvalue at solution: 0.148117
Damped Newton iterations: 9
Iterations with t < 1: 3
  iteration 1: t = 0.12500, max|d| = 1.055e+02
  iteration 2: t = 0.25000, max|d| = 3.391e+01
  iteration 3: t = 0.50000, max|d| = 1.019e+01
  iteration 4: t = 1.00000, max|d| = 3.016e+00
  iteration 5: t = 1.00000, max|d| = 2.706e-01
  iteration 6: t = 1.00000, max|d| = 1.903e-02
  iteration 7: t = 1.00000, max|d| = 9.126e-05
  iteration 8: t = 1.00000, max|d| = 2.264e-09
  iteration 9: t = 1.00000, max|d| = 2.733e-15
Certified 2-norm error bound |F|/m: 6.9e-10
Undamped Newton iterations: 95
Peak u after first undamped step: 88.91
Undamped max error after steps 1, 2, 3: 88.906, 87.906, 86.906
Spread of solutions from 6 random starts: 1.8e-15
Long domain: 100 Debye lengths, h = 0.1
  peak u after a full first step: 1233.4
  overflow limit of exponent: 709.8
  damped iterations: 16
Scaled wall slope, first integral: 8.041559
  h = 0.20: slope 8.041766, error 2.07e-04
  h = 0.10: slope 8.041611, error 5.18e-05
  h = 0.05: slope 8.041572, error 1.30e-05
Error ratios on halving h: 4.000, 4.000
Slope shift, domain 30 to 100: 0.0e+00
Wall field magnitude: 187.36 V/mm
Electron-free matrix width: 1.0513 mm
Half-density edge, mesh: 7.8809 Debye lengths
Half-density edge, quadrature: 7.8807 Debye lengths
Half-density edge: 1.0147 mm
Reversed sign, lower: max u 0.1405, min eigenvalue 8.739
Reversed sign, upper: max u 4.0914, min eigenvalue -28.872
Floating potential before step: -14.04 V
Leftover ion density at wall: 0.3107 n0
Wall field with leftover profile: 137.39 V/mm
  change from uniform ions: -26.7 %
Edge with leftover profile: 1.1775 mm
  change from uniform ions: 16.0 %
Max difference from collocation, u: 7.9e-05
1/electron plasma frequency: 0.177 ns
1/ion plasma frequency: 47.83 ns
Electron transit time of sheath: 1.40 ns
Ion shift at wall from rest after 5 ns: 5.66 um
Ion density thinning by then: 0.55 %
ALL CHECKS PASSED
```
